Dear colleague,

A gold film on fused silica guides shear waves polarised in the film plane if shear waves travel more slowly in the film than in the glass. Two scaled parameters fix the shape of each such Love mode, and one more, the velocity contrast, turns the shape into a phase velocity. Below I derive this reduction, work out the limits with their leading corrections, and put in numbers for your geometry.

## Premises and model

The film has thickness $h$, shear modulus $\mu_1$ and density $\rho_1$. The half-space below it has $\mu_2$ and $\rho_2$. The shear velocities are $v_i=\sqrt{\mu_i/\rho_i}$, with $v_1<v_2$. I assume linear, undamped elasticity, no static stress, flat surfaces and a perfect bond. The depth $z$ runs from the free surface $z=0$ to the interface $z=h$ and on into the substrate. The wave goes as $\cos(kx-\omega t)$ with real positive $k$ and $\omega$, and its phase velocity is $c=\omega/k$.

Gold is cubic, so an orientation has to be stated. I assume a single-crystal film with (001) parallel to the surface and propagation along [100]. The displacement then points along [010], both shear stresses carry the same constant, and $\mu_1=C_{44}$.

| Quantity | Value | Status |
|---|---|---|
| $C_{44}$ of gold | 42 GPa | room temperature, compiled by D. N. Blaschke |
| $\rho_1$ | 19000 kg/m³ | assumed |
| $\mu_2$ | 30 GPa | assumed |
| $\rho_2$ | 2200 kg/m³ | assumed |
| $h$ | 200 nm | given |

The substrate is thus an isotropic, glass-like model, and the velocities and frequencies below belong to the model. They start from $v_1=$ 1490 m/s and $v_2=$ 3690 m/s.

## The dispersion relation

In the film the displacement amplitude is $A\cos qz$, which has no traction at $z=0$. In the substrate it is $A\cos(qh)\,e^{-\kappa(z-h)}$, which is continuous at $z=h$. The wave equations give

$$q^2=\frac{\omega^2}{v_1^2}-k^2,\qquad \kappa^2=k^2-\frac{\omega^2}{v_2^2}.$$

Continuity of the shear traction at the interface requires

$$\mu_1 q\tan(qh)=\mu_2\kappa ,$$

or, written with the phase velocity,

$$\tan\!\left[kh\sqrt{\frac{c^2}{v_1^2}-1}\,\right]=\frac{\mu_2\sqrt{1-c^2/v_2^2}}{\mu_1\sqrt{c^2/v_1^2-1}} .$$

Decay into the substrate needs $\kappa>0$, hence $c<v_2$. If $c<v_1$, then $q=ip$ with real $p$, and the left side of the traction condition becomes $-\mu_1p\tanh(ph)<0$, while the right side is positive. At $c=v_1$ the left side vanishes and the right side does not. Guided modes therefore satisfy $v_1<c<v_2$.

## Dimensional analysis, and one step beyond

Seven quantities $(\omega,k,h,\mu_1,\rho_1,\mu_2,\rho_2)$ with three independent dimensions leave four groups. A convenient set is $c/v_1$, $kh$, $m=\mu_2/\mu_1$ and $r=v_1/v_2$.

The equations allow a further reduction. Define

$$s=\sqrt{\frac1{v_1^2}-\frac1{v_2^2}},\qquad \Omega=\omega h s,\qquad \theta=qh .$$

Adding the expressions for $q^2$ and $\kappa^2$ gives $(\kappa h)^2=\Omega^2-\theta^2$, so the dispersion relation becomes

$$\theta\tan\theta=m\sqrt{\Omega^2-\theta^2}.$$

The ratio $r$ has disappeared into $\Omega$. It returns when the velocity is recovered. With $\chi=\theta^2/\Omega^2$,

$$\frac1{c^2}=\frac{1-\chi}{v_1^2}+\frac{\chi}{v_2^2},\qquad \chi=\frac{m^2}{m^2+\tan^2\theta}.$$

The squared slowness is a weighted mean of the film and substrate values, and $\chi$ is the substrate's weight. Squaring the dispersion relation also gives the frequency explicitly:

$$\Omega=\theta\sqrt{1+\frac{\tan^2\theta}{m^2}} .$$

You can therefore draw a whole branch by stepping $\theta$, without a root search.

## Cut-offs and mode count

Both sides of the scaled relation must be non-negative, so $\theta$ lies between $n\pi$ and $\Theta_n=(n+\tfrac12)\pi$, with $n=0,1,2,\dots$ On such an interval $\theta\tan\theta$ rises from zero without bound, while the right side falls as $\theta$ grows. One decaying mode exists if $\Omega>n\pi$, and none otherwise. The cut-offs are

$$\omega_n=\frac{n\pi}{h\sqrt{1/v_1^2-1/v_2^2}},\qquad n\ge1,$$

and the $n=0$ mode has no cut-off at a positive frequency. On each branch $\theta$ grows with $\Omega$, so $\chi$ falls from 1 towards 0 and $c$ falls from $v_2$ towards $v_1$.

The first cut-off frequency $f_1=\omega_1/2\pi$ obeys $f_1h=1/(2s)=$ 812 m/s in the model. For your thickness $f_1=$ 4.06 GHz, and the higher cut-offs are integer multiples of it. To keep a single mode at 10 GHz, the film may be at most 81.2 nm thick.

## Low frequency or thin film

For $n=0$ and small $\Omega$, expand $\tan\theta$ in the explicit relation and eliminate $\theta$:

$$1-\chi=\frac{\Omega^2}{m^2}\left[1-\left(\frac{2}{m^2}-\frac23\right)\Omega^2+O(\Omega^4)\right].$$

The dimensional form follows directly from the traction condition. For small $qh$ it reads $\kappa\simeq(\mu_1/\mu_2)q^2h$, and at leading order $q^2=k^2(v_2^2/v_1^2-1)$. Hence

$$\kappa\simeq k^2h\,\Lambda,\qquad \Lambda=\frac{\rho_1}{\rho_2}-\frac{\mu_1}{\mu_2},\qquad \frac{c}{v_2}\simeq1-\frac12(kh\Lambda)^2 .$$

The first term of $\Lambda$ is the added mass and the second the added stiffness. Since $v_1<v_2$, mass wins and $\Lambda>0$. At this order $k$ may be replaced by $\omega/v_2$. The velocity shift is quadratic in thickness, while the inverse decay length is linear in it.

In the model $\Lambda=$ 7.24. The velocity correction becomes large when $kh\Lambda$ reaches 1, which with $k=\omega/v_2$ marks the frequency

$$f_\Lambda=\frac{v_2}{2\pi h\Lambda},$$

equal to 0.406 GHz here. Thin-film formulas for $c$ need frequencies well below this mark.

## Just above a higher cut-off

For $n\ge1$ put $\Omega=n\pi+\varepsilon$ with small $\varepsilon>0$. Then $\tan\theta\simeq\theta-n\pi\simeq\varepsilon$, and

$$1-\chi\simeq\frac{\varepsilon^2}{m^2},\qquad \kappa h\simeq\frac{n\pi\varepsilon}{m}.$$

The next term follows from expanding the explicit frequency relation:

$$\theta-n\pi=\varepsilon-\frac{n\pi}{2m^2}\varepsilon^2+O(\varepsilon^3).$$

A higher branch thus leaves $v_2$ quadratically in $\varepsilon$, just as the fundamental does in $\Omega$. The decay lengths differ: $1/\kappa$ diverges as $1/\varepsilon$ for $n\ge1$, but as $1/\Omega^2$ at fixed $h$ for $n=0$.

## High frequency or thick film

When $\Omega$ is large at fixed $n$, $\theta$ approaches $\Theta_n$. With $\delta=\Theta_n-\theta$ the scaled relation reads

$$\tan\delta=\frac{\theta}{m\sqrt{\Omega^2-\theta^2}} .$$

For $\Omega\gg\Theta_n$ and $m\Omega\gg\Theta_n$ this gives $\delta\simeq\theta/(m\Omega)$, so

$$\theta\simeq\frac{\Theta_n}{1+1/(m\Omega)},\qquad \frac{c}{v_1}\simeq1+\frac12\left[\frac{\Theta_n v_1}{\omega h\,(1+1/(m\Omega))}\right]^2 .$$

The denominator has a direct reading: the film acts as if its thickness were

$$h_{\rm eff}=h+\frac{\mu_1}{\mu_2\,\omega s},$$

with zero displacement at that depth. The correction to the thickness is the substrate decay length $1/(\omega s)$ of this limit, multiplied by the stiffness ratio $1/m$.

## Where the crossover lies

A natural midpoint is $\chi=\tfrac12$, where film and substrate have equal weight in the squared slowness. The formula for $\chi$ then requires $\tan\theta=m$, and the crossover of mode $n$ sits at

$$\Omega_{\times,n}=\sqrt2\,(n\pi+\arctan m),\qquad c_\times=\sqrt{\frac{2}{1/v_1^2+1/v_2^2}} .$$

The crossover velocity depends on neither $n$ nor $m$. In the model $m=$ 0.714, which places the crossover of the fundamental at 1.13 GHz and that of the $n=1$ mode at 6.88 GHz. Both have $c_\times=$ 1950 m/s.

This midpoint lies above $f_\Lambda$. In scaled form $f_\Lambda$ corresponds to $\Omega=m/(v_2s)$, and the model has $v_2s=$ 2.27. At fixed $m$, the larger the velocity contrast, the earlier $c$ leaves $v_2$ relative to the change in mode shape.

## The stiffness ratio

**Soft substrate, $m\to0$.** For $n\ge1$ and fixed $\Omega>n\pi$,

$$\theta\simeq n\pi+\frac{m\sqrt{\Omega^2-n^2\pi^2}}{n\pi}.$$

The limit $\theta=n\pi$ is that of a film free on both faces. The fundamental behaves differently. Expanding the scaled relation for small $\theta$ at fixed $\Omega$ gives

$$\chi\simeq\frac{m}{\Omega}\left[1-\frac{m\Omega}{3}-\frac{m}{2\Omega}\right].$$

Both corrections are small in the window $m\ll\Omega\ll1/m$. Below it, the thin-film law holds. Above it, $\chi\simeq\pi^2/(4\Omega^2)$. The two leading laws $m/\Omega$ and $\pi^2/(4\Omega^2)$ meet at $\Omega=\pi^2/(4m)$. In the model the ends $m$ and $1/m$ differ by a factor of 1.96, so this intermediate window is not developed.

**Stiff substrate, $m\to\infty$.** Two cases arise at fixed $\Omega$. If $n\pi<\Omega<\Theta_n$, then $\theta\to\Omega$ and

$$1-\chi\simeq\frac{\tan^2\Omega}{m^2},$$

so the mode stays close to $v_2$. If $\Omega>\Theta_n$, then

$$\theta\simeq\Theta_n\left[1-\frac{1}{m\sqrt{\Omega^2-\Theta_n^2}}\right],$$

which tends to the value for a film clamped at the interface. The change between the cases lies at $\Omega=\Theta_n$, where the correction terms of both formulas diverge. The cut-offs themselves remain at $n\pi$ for every finite $m$.

## The velocity contrast

The cut-offs contain $r$ through $\omega_n=n\pi v_1/(h\sqrt{1-r^2})$. For strong contrast, $r\to0$,

$$\omega_n\simeq\frac{n\pi v_1}{h}\left(1+\frac{r^2}{2}\right).$$

For weak contrast write $v_2=v_1(1+\eta)$ with small $\eta$. Then

$$\omega_n\simeq\frac{n\pi v_1}{h\sqrt{2\eta}}\left(1+\frac{3\eta}{4}\right),$$

and the cut-offs move to infinity as the velocities merge. The two leading forms agree at $\eta=\tfrac12$. The model has $\eta=$ 1.48, on the strong-contrast side.

The same formula shows how the assumed densities enter:

$$\frac{\partial\ln\omega_n}{\partial\ln\rho_1}=-\frac{1}{2(1-r^2)},\qquad \frac{\partial\ln\omega_n}{\partial\ln\rho_2}=\frac{r^2}{2(1-r^2)} .$$

Their values are −0.597 and 0.0967. The cut-offs are therefore more sensitive to the film density than to the substrate density. The exponent for $h$ is $-1$.

## Numbers across the regimes

The table follows the fundamental at four chosen frequencies. The column $c$ comes from the numerical root of the scaled relation. The next column uses the thin-film form with $k=\omega/v_2$ in the first row and the thick-film form in the last. The final column is the substrate decay length in units of $h$.

| $f$ (GHz) | $\Omega$ | $\chi$ | $c$ (m/s) | limiting form (m/s) | $1/(\kappa h)$ |
|---|---|---|---|---|---|
| 0.05 | 0.0387 | 0.997 | 3665 | 3665 | 478 |
| 0.5 | 0.387 | 0.798 | 2581 | – | 5.75 |
| 2 | 1.55 | 0.293 | 1712 | – | 0.769 |
| 10 | 7.74 | 0.0296 | 1506 | 1505 | 0.131 |

Both limiting forms agree with the root to better than one part in a thousand at these end points. At 10 GHz the film carries three modes. The $n=1$ and $n=2$ modes travel at 1690 m/s and 2430 m/s.

## Turning the propagation direction

If the wave runs along [110] in the same film, the displacement along $[1\bar10]$ still decouples. In-plane shear now carries $C'=(C_{11}-C_{12})/2$, while shear across the thickness keeps $C_{44}$:

$$\rho_1\omega^2=C'k^2+C_{44}q^2 .$$

The traction condition is unchanged. Blaschke's compiled room-temperature values $C_{11}=$ 192.44 GPa and $C_{12}=$ 162.98 GPa give $C'=$ 14.7 GPa. Setting $k=\omega/v_2$ and $qh=n\pi$ yields the new cut-offs

$$\omega_n'=\frac{n\pi}{h}\left[\frac{\rho_1}{C_{44}}-\frac{C'}{C_{44}v_2^2}\right]^{-1/2}.$$

The first drops from 4.06 GHz to 3.83 GHz.

The thin-film law keeps its form, with $\Lambda$ replaced by $\Lambda'=\rho_1/\rho_2-C'/\mu_2=$ 8.15. At high frequency $qh$ remains below $\Theta_n$, so $q/\omega\to0$ and $c\to\sqrt{C'/\rho_1}=$ 880 m/s instead of $v_1$. In this model the direction thus changes the high-frequency velocity by a larger factor than it changes the cut-off. 